Film closure from latent defects activated at random on inert planes

A dielectric grown on an inert plane starts at defects, and the number of cycles needed to close it is easily misjudged. If all defects are taken to start at once, the film worked out below should be 99 % closed after about 121 cycles. If they are taken to start at a constant rate, the answer is 130 cycles. The model from which both estimates descend gives 161, and even at cycle 150 it leaves 2 % of the plane bare. Each estimate is a limiting law used outside its range. What is needed is the uncovered fraction for any activation probability, with the range of each limit attached.

Let the plane carry latent defects of density N, placed independently and uniformly, so that their number in any region follows a Poisson distribution. The plane between them does not nucleate. In each deposition cycle every latent defect that is still exposed activates with probability p, where 0 < p ≤ 1, independently of its past and of the other defects. Write q = 1 − p. An activated defect seeds a disc that has radius g at the end of its activation cycle and gains g in every later cycle. Discs that meet merge, and their outer edges continue at the same speed. The quantity sought is U_n, the mean fraction of a very large plane that is uncovered after n cycles.

A defect that stays exposed activates in cycle k if it has failed k − 1 times and then succeeds. The probability of this, and the disc radius after cycle n ≥ k, are

w_k = p q^(k−1),  r_k = g (n − k + 1).

The difficulty is that a growing disc may bury a defect before it activates, so the discs are not independent. A device removes the difficulty: let each buried defect keep its clock and, when the clock fires, grow a phantom disc. Suppose the defect is buried at the end of cycle k − 1, at distance d from the centre of a real disc of radius R, with d ≤ R. If its clock fires in cycle k, the phantom has radius g at the end of that cycle. By the triangle inequality, each of its points lies within d + g of the centre of the real disc, whose radius is now R + g. Since

d + g ≤ R + g,

the phantom lies inside the real disc. Both radii then grow equally, so it stays inside. Phantoms leave the covered region unchanged and may be counted as if they were real. The argument needs equal growth speeds and a first radius no larger than g. A larger first radius would let a phantom born near an edge stick out.

With phantoms included, the defects act independently. Take a region of large area A around a chosen point. A defect placed at random in it covers the point if it lies within its own disc radius of the point, which has probability a/A, where

a = Σ_{k=1..n} w_k π r_k².

If the region holds M defects, the point is bare with probability (1 − a/A)^M. Averaging over the Poisson distribution of M, whose mean is NA, gives

U_n = Σ_M e^(−NA) (NA)^M/M! · (1 − a/A)^M
  = e^(−NA) e^(NA − Na)
  = e^(−Na).

The exponent Na is the summed area of all discs, phantoms and overlaps included, per unit area of plane. It may exceed one, whereas the covered fraction 1 − U_n cannot. With j = n − k + 1, the number of cycles for which a disc has grown, k − 1 = n − j and

U_n = exp(−πNg² S_n),  S_n = Σ_{j=1..n} p q^(n−j) j².

To do the sum, separate the term j = n, which is pn². Each remaining term contains one factor q more than the matching term of S_{n−1}, so

S_n = q S_{n−1} + p n²,  S_0 = 0.

Try a particular solution αn² + βn + γ. Inserting it gives

αn² + βn + γ = q[α(n² − 2n + 1) + β(n − 1) + γ] + pn².

The coefficients of n² give α(1 − q) = p, so α = 1. Those of n give β(1 − q) = −2qα, so β = −2q/p. The constants give γ(1 − q) = q(α − β), so

γ = (q/p)(1 + 2q/p) = q(p + 2q)/p² = q(1 + q)/p²,

where p + q = 1 was used in the last step. The recurrence without its source term is solved by a multiple of qⁿ, and S_0 = 0 fixes that multiple at −γ. Hence

S_n = n² − 2qn/p + q(1 + q)(1 − qⁿ)/p².

For n = 1 this is 1 − 2q/p + q(1 + q)/p = 1 − q = p, as it must be: a fraction p of the defects carries discs of radius g.

Completing the square shows what the terms mean. Since q(1 + q)/p² − q²/p² = q/p²,

S_n = (n − q/p)² + q/p² − q(1 + q)qⁿ/p².

Let D = k − 1 be the number of failed cycles before activation, with probability pq^D. Differentiating the geometric series once and twice gives the averages ⟨D⟩ = pq/(1 − q)² = q/p and ⟨D(D − 1)⟩ = 2pq²/(1 − q)³ = 2q²/p². The variance is therefore 2q²/p² + q/p − q²/p² = q/p². The first two terms of S_n are thus the mean square of n − D: the square of the mean growth time plus the variance of the delay. The last term removes defects with D ≥ n, which have not yet activated but would otherwise enter with the square of a negative time.

Now take fast activation, pn ≫ 1. Because qⁿ ≤ e^(−pn), the last term fades, and the delay q/p is small beside n. Then S_n → n² and

−ln U_n → πNg² n².

For p = 1 this holds at every n. All discs have nearly the same age, and the two powers of n come from the two dimensions of the plane.

For slow activation, pn ≪ 1, return to the sum and expand q^(n−j) ≈ 1 − p(n − j). The leading part is

p Σ j² = p n(n + 1)(2n + 1)/6 ≈ (pn³/3)(1 + 3/(2n)).

The correction follows from Σj² and Σj³ = n²(n + 1)²/4:

−p² Σ j²(n − j) = −p² n²(n + 1)[2(2n + 1) − 3(n + 1)]/12
  = −p² n²(n² − 1)/12.

Relative to pn³/3 this is −pn/4 for large n. Therefore, to first order in pn and in 1/n,

−ln U_n ≈ πNg² (pn³/3)(1 − pn/4 + 3/(2n)).

Here new discs appear at the nearly constant rate Np per cycle. The third power is the two powers of disc growth plus one from the growing number of discs. It requires n ≫ 1 as well as pn ≪ 1.

The exponents two and three belong to −ln U_n, not to U_n itself. They also describe the covered fraction 1 − U_n while that is small, because then 1 − U_n ≈ −ln U_n. Nor does a given p own an exponent for good: for fixed p > 0 the square law takes over once n is much larger than 1/p. The exponent seen in a growth run depends on whether the film closes before or after that change.

For small p and large n the whole change is contained in one function. Put x = pn. Then q → 1 and qⁿ → e^(−x), so

S_n ≈ F(x)/p²,  F(x) = x² − 2x + 2(1 − e^(−x)).

The local exponent of −ln U_n is

x F′(x)/F(x) = x(2x − 2 + 2e^(−x))/F(x).

It is 3 − x/4 for small x and 2 + 2/x for large x, to leading order. The approach to two is slow: at x = 10 the excess is still about 0.2.

Let closure mean that the uncovered fraction has fallen to a chosen value u. The limiting laws give

n_fast = [ln(1/u)/(πNg²)]^(1/2),
n_slow = [3 ln(1/u)/(πNg²p)]^(1/3).

To see which applies, set πNg² F(pn)/p² equal to ln(1/u), which gives F(pn) = p² ln(1/u)/(πNg²). If the right side is much less than one, closure is slow-activated; if it is much greater, closure is fast-activated. Both laws tend to err towards early closure. The weights in S_n sum to at most one and j ≤ n, so S_n ≤ n², and closure cannot precede n_fast. Similarly q^(n−j) ≤ 1, so the constant-rate sum is never smaller than S_n, and n_slow is too early apart from the small 3/(2n) term.

As an example, take AlN grown by atomic layer deposition on an inert van der Waals plane, with g = 0.1 nm per cycle and N = 10¹² cm⁻², which is 0.01 nm⁻². Then

πNg² = π × 0.01 × 0.01 = 3.14 × 10⁻⁴.

For the main case p = 0.02, the mean delay is q/p = 0.98/0.02 = 49 cycles and its variance is q/p² = 2450. At n = 100,

S_100 = 51² + 2450 − 4851 × 0.98¹⁰⁰
  = 2601 + 2450 − 643 = 4408,

so −ln U = 1.385 and U = 0.250. A quarter of the plane is bare after 100 cycles. At n = 50 the bare fraction is 0.81, and at n = 150 it is 0.020.

For closure to u = 0.01, ln(1/u) = 4.605 and S_n must reach 4.605/(3.14 × 10⁻⁴) ≈ 14 660. Without the fading term,

n ≈ 49 + (14 660 − 2450)^(1/2) ≈ 159.5.

The full formula first meets the target at n = 161. The tallest islands, those seeded in the first cycle, are then 16.1 nm high if they grow upwards at the same rate g. Here n_fast = 121 and n_slow = 130 both fail, because pn = 3.2 lies between the limits.

With N and g held fixed, p = 0.5 gives closure at 123 cycles, close to n_fast; the mean delay is only one cycle. For p = 0.001 closure takes 363 cycles and the tallest islands reach 36.3 nm. In that case n_slow = 353, and pn = 0.36 lowers −ln U by about 8 % from the cubic law. Since n varies as the cube root, this moves closure by about 3 %, which accounts for the ten cycles.

A direct simulation shows the same behaviour without using phantoms to obtain the coverage. In each of 250 periodic cells of edge 100 nm, defects were scattered at random, activation was drawn cycle by cycle, buried defects were barred from activating, and coverage was sampled on a grid of 32 × 32 points. The exponent was taken from −ln U at two cycle numbers, the later being where the formula first gives U below 0.3:

p = 0.5, n = 31 to 63: formula 2.05, simulation 2.05
p = 0.02, n = 47 to 95: formula 2.70, simulation 2.70
p = 0.001, n = 115 to 230: formula 2.95, simulation 3.00

In the last case the simulated bare fraction at n = 115 is 0.857 with a standard error of 0.003, against 0.855 from the formula. At n = 230 it is 0.291 with a standard error of 0.007, against 0.298. Each value agrees with the formula to about one standard error, but the exponent is a stricter test. The two values come from the same cells and tend to err in the same direction, whereas here they err in opposite ones. With this correlation included, the standard error of the exponent is about 0.02, so the difference of 0.05 is about 2.6 standard errors. Chance seldom gives so large a difference, but here it did: with 6000 cells the simulated exponent is 2.953 with a standard error of 0.004. The value 2.95 rests on the derivation, which is exact within the model.

Phantoms may be kept when coverage is counted, but not when islands are counted. A defect forms a real seed in cycle k only if the discs of the other defects have left it exposed. Those others are again a Poisson pattern of density N, so the probability of exposure is U_{k−1}, with U_0 = 1. The density of seeds formed is

N_seed = N Σ_{k=1..n} p q^(k−1) U_{k−1}.

For p = 0.02 this gives 7.4 × 10¹¹ cm⁻² by cycle 95. For p = 0.001 it gives 1.6 × 10¹¹ cm⁻² by cycle 230. In this model, then, a count of islands can fall far below the density of latent defects, even when most of the plane is covered.

A closed film may still be thin where islands have just met. Suppose each island is a hemisphere. The triangle inequality holds in three dimensions too, so phantoms remain harmless. An island of radius r covers a point to height h or more if its centre lies within (r² − h²)^(1/2) of the point. The fraction of the plane with film thinner than h, bare area included, is therefore

exp[−πN Σ_{k=1..n} w_k max(r_k² − h², 0)].

Compared with −ln U_n, each term of the sum has lost at most w_k h². The thin fraction thus exceeds the bare fraction by a factor of at most exp(πNh²). Take h = 2 nm as a rough thickness below which tunnelling leakage matters. At cycle 161 the bare fraction is 0.00955 and the fraction bare or thinner than 2 nm is 0.01076. The thin rims add 13 % to the bare area, so for this h most of the leaky area at this stage is open plane. The conclusion depends on h: the rims add 31 % for h = 3 nm and about equal the bare area for h = 5 nm.

Random placement is an assumption whose failure can shift closure strongly. Let the defects come in tight clusters of c, each much smaller than a disc, with the clusters themselves placed at random. A cluster starts when its first member activates, which happens in a given cycle with probability 1 − q^c. In the limit of vanishing cluster size, the formula for U_n therefore holds with the replacements

N → N/c,  p → 1 − q^c.

For cp ≪ 1 the product of the two is still close to Np, so the cubic law is unchanged to leading order as long as cpn ≪ 1. In the fast limit −ln U falls by the factor c, because the extra members of a cluster start discs where one is already growing. With c = 4 and p = 0.02, closure moves from 161 to 254 cycles.

Other changes to the main case, made one at a time and at the sizes chosen here, shift closure less than clusters of four do. The ranking depends on those sizes: pairs (c = 2) give only 194 cycles, while lateral growth at half of g gives 287. If half the defects have activation probability 0.1p and half 1.9p, the mean is unchanged but closure moves to 184 cycles, as the reluctant half starts late. Lateral growth 20 % slower than g gives 193 cycles. A first radius of 0.5 nm instead of 0.1 nm gives 157 cycles. This last figure counts phantoms that now protrude, but in the simulation they wrongly covered only about 4 × 10⁻⁵ of the plane at cycle 95.

Nucleation on the defect-free plane matters in a different way, since it does not run out. If it adds J seeds per unit area and cycle, the same argument adds

πJg² Σ_{j=1..n} j² ≈ πJg² n³/3

to −ln U. At cycle 161 a rate J of 1.05 × 10⁹ cm⁻² per cycle is enough to add 10 %, although it is only about 5 % of the initial activation rate Np = 2 × 10¹⁰ cm⁻² per cycle. Once the defects are used up, their share grows as n² while this one grows as n³. The two are equal near n = 3N/J, about 2850 cycles for these numbers, or at about 2740 cycles once the activation delay is included, so the return to a cubic law would come long after closure.

Set beside real AlN deposition, a gain near 0.1 nm per cycle is a rough typical value. The defect density of layered channel materials varies widely between samples, and 10¹² cm⁻² is a round figure within that range. The model holds this density fixed, which fails if the process itself, a plasma step for example, creates new defects during growth. The activation probability is a chosen parameter; it depends on the precursors, the surface treatment and the temperature, and halving it moves closure to 188 cycles. Real defects may gather along grain boundaries and steps, which breaks the assumption of random placement. The cluster result, 254 cycles or about 25 nm instead of 16 nm, shows that such gathering can delay closure strongly, but it is not an upper limit. Clusters of ten would need 388 cycles by the same formula, and defects packed closely along parallel lines 250 nm apart need more than a thousand, because discs growing by 0.1 nm per cycle must cross nearly 125 nm of empty plane from each side. Small devices also differ from one another: at cycle 95, where the mean bare fraction is 0.30, the simulated 100 nm cells scatter about it with a standard deviation of 0.05. A cycle number chosen from U_n therefore secures an average over a large area, under the stated growth law, and not the closure of every gate.
